# Oxygen plasma without ions can still damage silicon dioxide

## Definitions and conventions

An oxygen plasma delivers reactive atoms, ions and light to a wafer. **Damage** here means positive charge left trapped in a silicon dioxide layer after the exposure; later annealing may remove some of it. The layer has thickness $d$ and lies on silicon. A film of aluminium oxide is deposited on it and reaches thickness $d_f$.

A photon of wavelength $\lambda$ has energy $E=hc/\lambda$. The gap $E_g$ is the least energy that lifts an electron from the valence band to the conduction band, leaving a hole. The absorption coefficient $\alpha$ refers to intensity. Fluence is the number of particles per area, summed over time. The elementary charge $q$ is positive. The flat-band voltage is the gate voltage, relative to the silicon, at which the field in the silicon vanishes.

The claim to be examined is: "If no energetic ions reach the wafer, oxygen-plasma deposition cannot damage the oxide." One case with zero ion flux and nonzero trapped charge refutes it.

## The counter-example

Set the ion flux to zero and keep the light. Atomic oxygen emits strongly near 130 nm, where

$$
E=\frac{hc}{\lambda}=\frac{(6.626\times10^{-34}\,\mathrm{J\,s})(2.998\times10^{8}\,\mathrm{m/s})}{130\times10^{-9}\,\mathrm{m}}=1.528\times10^{-18}\,\mathrm{J}=9.54\ \mathrm{eV}.
$$

With the rough value $E_g=9.0$ eV, the photon has 0.54 eV to spare. The condition $hc/\lambda>E_g$ is the same as $\lambda<hc/E_g=137.8$ nm. One photon cannot make two pairs, since that would cost at least 18 eV. We assume that each photon absorbed in the oxide makes one pair.

**Light reaching the oxide.** The deposition has $N=100$ cycles, each with $t_c=5$ s of plasma and growth $g=0.1$ nm. The photon flux at the wafer is $\Phi=10^{13}\ \mathrm{cm^{-2}\,s^{-1}}$. In a thin slice $dz$ the intensity falls by $\alpha I\,dz$, so $dI/dz=-\alpha I$ and $I(z)=I(0)e^{-\alpha z}$. This single-pass law ignores reflection and interference, whose effect is given below.

During cycle $j$, counted from zero, the aluminium oxide has thickness $jg$ and transmits $r^j$, where $r=e^{-\alpha_f g}$. Let

$$
S=1+r+\dots+r^{N-1}.
$$

Subtracting $rS=r+\dots+r^N$ leaves $(1-r)S=1-r^N$. The fluence entering the silicon dioxide is therefore

$$
F_\gamma=\Phi t_cS=\Phi t_c\frac{1-r^N}{1-r}.
$$

For $\alpha_f=10^6\ \mathrm{cm^{-1}}$, $\alpha_fg=0.01$ and $S=63.53$. Thus

$$
F_\gamma=10^{13}\times5\times63.53=3.18\times10^{15}\ \mathrm{cm^{-2}}.
$$

In this single-pass law the first 50 cycles supply 62% of this dose, because the growing film shades the oxide; with reflection and interference included, their share of the absorption in the oxide is about 71%. For very many cycles $S$ tends to $1/(1-r)\approx100$, so the dose levels off.

**Pairs and holes.** The oxide has $d=10$ nm and $\alpha=10^5\ \mathrm{cm^{-1}}$, hence $\alpha d=0.1$. It absorbs the fraction

$$
A=1-e^{-\alpha d}=0.0952,
$$

which gives $AF_\gamma=3.02\times10^{14}$ pairs per cm². Most pairs may recombine. A pair is neutral, so a net charge remains only if electrons leave the oxide while holes stay; we assume that the electrons which escape recombination do leave. We take a fraction $\eta=0.05$ of the holes to reach traps near the silicon, so the hole fluence is

$$
F=\eta AF_\gamma=1.51\times10^{13}\ \mathrm{cm^{-2}}.
$$

**Trapping.** Let $N_t$ be the trap density per area, $n$ the filled density and $\sigma$ the capture cross-section. Each trap holds one hole, and release and neutralisation are neglected. A further hole fluence $dF$ fills a fraction $\sigma\,dF$ of the empty traps:

$$
\frac{dn}{dF}=\sigma(N_t-n).
$$

Separating variables and starting from $n=0$ gives $-\ln(1-n/N_t)=\sigma F$, or

$$
n=N_t\left(1-e^{-\sigma F}\right).
$$

With $N_t=10^{12}\ \mathrm{cm^{-2}}$ and $\sigma=10^{-14}\ \mathrm{cm^2}$, $\sigma F=0.151$ and $n=1.40\times10^{11}\ \mathrm{cm^{-2}}$. Since $\sigma N_t=0.01$, a hole crossing the layer has at most about a 1% chance of capture, so treating $F$ as undepleted is consistent.

**The voltage.** Measure $x$ from the silicon towards the gate. At flat band the displacement $D$ vanishes at $x=0$, so Gauss's law gives $D(x)=\int_0^x\rho(x')\,dx'$. The field is $D/\epsilon$, and the potential falls along it. With $L=d+d_f$,

$$
\Delta V=-\int_0^L\frac{dx}{\epsilon(x)}\int_0^x\rho(x')\,dx'
=-\int_0^L\rho(x')\left[\int_{x'}^L\frac{dx}{\epsilon(x)}\right]dx'.
$$

The second form exchanges the order of integration: charge at $x'$ affects the field at all $x>x'$. All the trapped charge lies in the silicon dioxide, so the bracket is $(d-x')/\epsilon_{ox}+d_f/\epsilon_f$. Using $\int\rho\,dx'=qn$ and the centroid $s=\int x'\rho\,dx'/(qn)$,

$$
\Delta V=-qn\left(\frac{d-s}{\epsilon_{ox}}+\frac{d_f}{\epsilon_f}\right).
$$

The minus sign means that positive trapped charge makes the flat-band voltage more negative. For $s=1$ nm, $d_f=10$ nm and relative permittivities 3.9 and 9.0, the bracket is $(9/3.9+10/9)\,\mathrm{nm}/\epsilon_0=3.42\,\mathrm{nm}/\epsilon_0$. Therefore

$$
\Delta V=-\frac{(1.602\times10^{-19}\,\mathrm C)(1.403\times10^{15}\,\mathrm{m^{-2}})(3.42\times10^{-9}\,\mathrm m)}{8.854\times10^{-12}\,\mathrm{F/m}}\approx-87\ \mathrm{mV}.
$$

A numerical solution of Poisson's equation for the same stack, with the charge spread evenly over the first 2 nm, also gives −86.8 mV. The ion flux was zero throughout, so in this model the claim fails.

## The correct general statement

Removing ions removes damage caused by ions. It does not remove damage caused by light. More precisely:

1. In weak light and an ideal two-band insulator, with a pulse long enough to have a well-defined photon energy, one-photon excitation across the gap requires $hc/\lambda>E_g$, apart from the small spread in energy of the pulse.
2. In the charging model above, pairs leave trapped charge if $\Phi t_c$, $A$, $\eta$, $\sigma$ and $N_t$ are all positive. If any one is zero, this charging channel is closed.
3. The mechanism is electronic. The direct recoil that such a photon gives an atom is negligible beside the knock that an ion of equal energy can give.

### Proof of the energy condition

Let light couple a valence state to a conduction state, separated by energy $\mathcal E$, through $V_0s(t)\cos\omega t$, where $s(t)$ is a slowly varying envelope. To first order in $V_0$ the conduction amplitude is

$$
a=-\frac{i}{\hbar}\int V_0s(t)\cos(\omega t)\,e^{i\mathcal Et/\hbar}\,dt.
$$

Write the cosine as two exponentials. The term with phase $(\mathcal E/\hbar+\omega)t$ oscillates rapidly and averages out. The other leaves

$$
|a|^2=\frac{V_0^2}{4\hbar^2}|\tilde s(\Omega)|^2,\qquad
\Omega=\frac{\mathcal E-\hbar\omega}{\hbar},\qquad
\tilde s(\Omega)=\int s(t)e^{i\Omega t}dt.
$$

Let $g(\mathcal E)$ be the density of transitions, normalised to one. The excited population after the pulse is the average $P=\int g(\mathcal E)\,|a|^2\,d\mathcal E$. If $g$ varies little over the energy width of the pulse, it can be taken outside the integral at $\mathcal E=\hbar\omega$. With $d\mathcal E=\hbar\,d\Omega$ and Parseval's relation $\int|\tilde s|^2d\Omega=2\pi\int s^2dt$,

$$
P=\frac{V_0^2}{4\hbar^2}\,g(\hbar\omega)\,\hbar\,2\pi\int s^2dt
=\frac{2\pi}{\hbar}\left(\frac{V_0}{2}\right)^2g(\hbar\omega)\int s^2dt.
$$

Below the gap $g=0$, so this population vanishes. Raising the intensity multiplies $V_0^2$ but does not create a transition at the missing energy.

Direct time propagation tests this. Take $g\propto\sqrt{\mathcal E-E_g}$ between 9 and 12 eV, $V_0=1$ meV and $s=e^{-t^2/2\tau^2}$ with $\tau=20\hbar/\mathrm{eV}$. At 9.54 eV the excited population is $1.177\times10^{-5}$, against $1.178\times10^{-5}$ from the formula. At 8.5 eV, with 100 times the intensity, it is about $4\times10^{-21}$. Even this tiny value comes from cutting the numerical pulse off at $t=\pm6\tau$; the uncut pulse would give far less.

Real silicon dioxide has defects and tail states that absorb below the gap, and very intense light can act through several photons at once. The condition therefore does not make all longer wavelengths harmless. Nor is it sufficient for free carriers: an electron and hole may stay bound to each other, an effect left out here.

### Proof of the charging condition

Combining the earlier results gives

$$
n=N_t\left[1-\exp\!\left(-\sigma\eta\,\Phi t_cS\,(1-e^{-\alpha d})\right)\right].
$$

If every factor is positive, the exponent is negative and $n>0$. The voltage formula then gives $\Delta V<0$ for charge inside the oxide. If any listed factor is zero, $n=0$. No ion flux appears, which proves the second statement.

For $\sigma F\ll1$, $n\approx N_t\sigma F$ and damage grows in proportion to dose. For $\sigma F\gg1$, $n$ tends to $N_t$, but only because neutralisation is neglected. With the stack held fixed, full traps would give $-86.8/0.140\approx-620$ mV; electron capture on filled traps, estimated below, can hold the limit far lower.

### Proof that the mechanism differs from ion impact

A photon transfers most momentum to a free atom of mass $M$, initially at rest, when it scatters straight back. If its final energy is $E'$, conservation of energy and momentum gives

$$
E-E'+Mc^2=\sqrt{M^2c^4+(E+E')^2}.
$$

Squaring and cancelling $M^2c^4$ gives $(E-E')^2+2Mc^2(E-E')=(E+E')^2$, hence $2Mc^2(E-E')=4EE'$. With recoil energy $T=E-E'$ and $E'=E-T$,

$$
T=\frac{2E^2}{Mc^2+2E}.
$$

For an oxygen atom this is $1.2\times10^{-8}$ eV.

Now let an ion of mass $m$ and speed $v$ strike the atom head-on and elastically. The centre of mass moves at $u=mv/(m+M)$. In that frame the atom's velocity reverses from $-u$ to $u$, so it leaves at $2u$ in the laboratory. The transferred fraction is

$$
\frac{\tfrac12M(2u)^2}{\tfrac12mv^2}=\frac{4mM}{(m+M)^2}.
$$

Treating an O₂ ion as one particle with $m=2M$, the fraction is $8/9$. An ion of 9.54 eV could transfer 8.48 eV. The photon instead gives its energy to electrons. That energy may later rearrange bonds, so a tiny recoil does not mean a harmless photon.

## How far the voltage can be trusted

The thicknesses, cycle times and 473 K process temperature are in the range of real plasma-enhanced deposition. The photon flux, optical constants, hole yield and trap parameters are rough values; flux and traps in particular depend on the reactor and the oxide. The −87 mV is therefore an illustration, not a prediction for a given tool.

Reflection and interference matter. A normal-incidence wave calculation, with refractive indices $1.90+0.103i$ for silicon dioxide, $2.20+1.035i$ for aluminium oxide and $0.30+1.50i$ for silicon, gives 2.22 times the single-pass absorption in the oxide. The shift becomes −176 mV, so the simple estimate is low by about a factor of two for these constants. The indices are rough: changing one at a time by 10–20% for the oxides, or the silicon index to $0.4+1.3i$ or $0.5+1.8i$, moves the ratio between 1.9 and 2.3, the shift between −154 and −180 mV, and the silicon-to-oxide photon ratio given below between 1.0 and 1.6. In the single-pass model, changing the oxide's $\alpha$ to 0.3 or 3 times its value gives −28 or −209 mV. The upper change is less than threefold because both absorption and trap filling begin to saturate.

The wave calculation also puts 1.1 photons into the silicon for each pair made in the oxide. Electrons excited there may enter the oxide and neutralise holes. This could reduce the shift substantially, but its yield is not calculated.

The oxide's own electrons can do the same, since those that leave towards the silicon cross the trap layer. If an electron fluence equal to $F$ is captured on filled traps with cross-section $\sigma_e$, then $dn/dF=\sigma(N_t-n)-\sigma_e n$, and $n$ saturates at $N_t\sigma/(\sigma+\sigma_e)$. For $\sigma_e=10^{-13}\ \mathrm{cm^2}$ the shift is −46 mV and saturates at −56 mV; for $10^{-12}\ \mathrm{cm^2}$ it is −6 mV. The shift stays negative but its size is not fixed by the hole parameters alone.

The position of the charge also matters. Electrons tunnel from the silicon to trapped holes nearby. A rough barrier estimate (effective mass 0.3–0.5, barrier 3.1–4.5 eV, attempt time $10^{-13}$–$10^{-10}$ s) gives a neutralisation time below 1 ms at 1 nm, and clears the first 2 to 4 nm within the 500 s of exposure. In a real oxide most charge at $s=1$ nm would therefore not survive, and lasting charge must sit deeper. The same $n$ at $s=4$ nm would give −67 mV. Charge trapped in the aluminium oxide is omitted, although that film absorbs 3.5 times (wave calculation) to 6 times (single pass) as many photons as the silicon dioxide; its charge could change the size or the sign of a measured shift. Oblique light, other emission lines and annealing are also omitted.

Two other scales should be checked. The trapped charge produces a field of 0.065 MV/cm, far below the rough breakdown field of 10 MV/cm. It is not small for transport: the drop across 9 nm is 59 mV, or $1.4\,kT/q$, and full traps would give 0.46 MV/cm. This field can change how holes move through the layer, which the fixed $\eta$ ignores. The thermal energy $kT=0.041$ eV is small beside the 0.54 eV margin, although the change of the gap itself with temperature is not included.

A grid that repels ions still passes light through its openings. Blocking the line of sight, shortening the exposure or lowering the emission reduces this light dose, provided the change does not require a compensating increase in plasma time. The numerical output lists the values used.

## Numbers as computed

```
wavelength: 130 nm
photon energy: 9.54 eV
SiO2 gap (rough): 9.0 eV
energy above gap: 0.54 eV
gap cutoff wavelength: 137.8 nm
two-band population, above gap: 1.177e-05
golden-rule population: 1.178e-05
sub-gap test photon: 8.5 eV
sub-gap population, 100x intensity: 4e-21
largest photon recoil of O atom: 1.22e-08 eV
O2 ion to O atom, largest fraction: 0.889
same for ion of photon energy: 8.48 eV
SiO2 thickness: 10 nm
SiO2 absorption coefficient: 1.0e+05 cm^-1
single-pass absorbed fraction: 0.0952
Al2O3 absorption coefficient: 1.0e+06 cm^-1
growth per cycle: 0.1 nm
cycles: 100
final Al2O3 thickness: 10 nm
photon flux: 1.0e+13 cm^-2 s^-1
plasma time per cycle: 5 s
equivalent unshielded cycles: 63.53
dose share of first half of cycles: 0.622
photon fluence reaching SiO2: 3.176e+15 cm^-2
pairs created in SiO2: 3.023e+14 cm^-2
hole yield at trap layer: 0.05
hole fluence at traps: 1.511e+13 cm^-2
trap density: 1.0e+12 cm^-2
capture cross-section: 1.0e-14 cm^2
trapped holes: 1.403e+11 cm^-2
filled trap fraction: 0.140
charge centroid from Si: 1 nm
relative permittivity SiO2, Al2O3: 3.9, 9.0
flat-band shift, formula: -86.8 mV
flat-band shift, Poisson: -86.8 mV
shift at 0.3x SiO2 absorption: -28.4 mV
shift at 3x SiO2 absorption: -208.7 mV
optical index SiO2: 1.90 + 0.103i
optical index Al2O3: 2.20 + 1.035i
optical index Si: 0.30 + 1.50i
wave/single-pass absorption ratio: 2.22
shift with wave optics: -176.0 mV
photons absorbed in Si per SiO2 pair: 1.1
trapped-charge field in SiO2: 0.065 MV/cm
breakdown field (rough): 10 MV/cm
process temperature: 473 K
thermal energy kT: 0.041 eV
power carried by the light: 1.53e-05 W/cm^2
```
